\section*{Model and conventions}

A metal--oxide--semiconductor (MOS) capacitor stands on lightly doped n-type epitaxial silicon. The substrate contact is at zero potential and the gate is at $-V_G$, with $V_G>0$. The flat-band voltage is taken as zero, and the oxide contains no charge. The gate bias has been applied so recently that no holes have gathered at the interface, so the silicon is in deep depletion.

At time $t=0$ a column of charge begins to feed holes into a disc of radius $a$ at the interface. The feed is a constant current $I$, uniform over the disc, and lasts for a time $\tau$. The holes spread along the interface in a sheet of constant resistance $R_s$ per square, driven by the gradient of the surface potential. The sheet is unbounded. The oxide has thickness $t_{ox}$, permittivity $\varepsilon_{ox}$ and capacitance per area $C_{ox}=\varepsilon_{ox}/t_{ox}$, and each point of it acts as a parallel-plate capacitor. The rise of the surface potential above its value before the feed is $u(r,t)$.

\section*{Problem 1: The oxide voltage before the feed}

Let $\psi_0$ be the initial band bending, so that the surface potential is $-\psi_0$. Using the depletion approximation with donor density $N$ and silicon permittivity $\varepsilon_s$, find the initial oxide voltage $V_0$. Then find how a laterally uniform hole charge $P$ per area changes it.

\textbf{Solution.} The gate bias divides as $V_G=V_0+\psi_0$. The gate charge balances the donor charge in a depleted layer of width $W$:
\begin{equation}
C_{ox}V_0=qNW,\qquad W=\sqrt{\frac{2\varepsilon_s\psi_0}{qN}} .
\end{equation}
Squaring the first relation and inserting the second gives $V_0^2=2V_a\psi_0$ with $V_a=qN\varepsilon_s/C_{ox}^2$. Substituting $\psi_0=V_G-V_0$ gives a quadratic equation whose positive root is
\begin{equation}
V_0=\sqrt{V_a^2+2V_aV_G}-V_a .
\label{static}
\end{equation}

With holes present, the band bending falls to $\psi=\psi_0-u$ and the oxide voltage rises to
\begin{equation}
V_{ox}=V_G-\psi=V_0+u .
\label{vox}
\end{equation}
The donor charge is now $C_{ox}V_0\sqrt{\psi/\psi_0}$. Charge balance therefore requires
\begin{equation}
P=C_{ox}u\,(1+\delta),\qquad
\delta=\frac{V_0}{u}\left(1-\sqrt{\frac{\psi}{\psi_0}}\right)
=\frac{V_0}{\psi_0+\sqrt{\psi_0\psi}} .
\end{equation}
For $0\le\psi\le\psi_0$ this means $V_0/(2\psi_0)\le\delta\le V_0/\psi_0$. The correction $\delta$ comes from the shrinking depletion layer. The following problems drop it and take $P=C_{ox}u$ at each point of the sheet, including where the hole charge varies laterally.

\section*{Problem 2: The spreading equation}

Derive the equation for $u$ outside the fed disc and identify its diffusion coefficient.

\textbf{Solution.} The sheet current per unit width is $\mathbf K=-\nabla u/R_s$, because the initial surface potential is uniform. Conservation of hole charge gives $\partial P/\partial t=-\nabla\cdot\mathbf K$. With $P=C_{ox}u$,
\begin{equation}
\frac{\partial u}{\partial t}=D\,\nabla^2u,\qquad D=\frac{1}{R_sC_{ox}} .
\label{diffusion}
\end{equation}
Inside the disc the feed adds $I/(\pi a^2C_{ox})$ to the right-hand side while it lasts. The diffusion coefficient comes from the resistance and capacitance of the sheet, so it describes the spreading of potential and charge together.

\section*{Problem 3: Feed at a point and on a ring}

(a) Find $u$ after a charge $Q$ is placed at the origin at $t=0$. (b) Find $u$ for a steady current $I$ fed at the origin from $t=0$. (c) Deduce the potential at the centre of a ring of radius $a$ that receives the same current uniformly along its circumference.

\textbf{Solution.} (a) The response is
\begin{equation}
u=\frac{Q}{C_{ox}}\,g(r,t),\qquad g(r,t)=\frac{e^{-r^2/(4Dt)}}{4\pi Dt} .
\label{kernel}
\end{equation}
Differentiation gives
\begin{equation}
\frac{\partial g}{\partial t}=\left(\frac{r^2}{4Dt^2}-\frac1t\right)g
=D\,\frac1r\frac{\partial}{\partial r}\left(r\frac{\partial g}{\partial r}\right),
\end{equation}
which is the spreading equation. The integral of $g$ over the plane is 1, so the sheet holds the charge $Q$. As $t\to0$ the charge contracts to the origin.

(b) The steady feed is a succession of charges $I\,dt'$, where $t'$ is the time elapsed since each charge entered. Superposition and the substitution $y=r^2/(4Dt')$ give
\begin{equation}
u(r,t)=\frac{I}{C_{ox}}\int_0^t g(r,t')\,dt'
=\frac{IR_s}{4\pi}\,E_1\!\left(\frac{r^2}{4Dt}\right),\qquad
E_1(x)=\int_x^\infty\frac{e^{-y}}{y}\,dy .
\label{point}
\end{equation}
The current crossing a circle of radius $r$ confirms the prefactor:
\begin{equation}
-\frac{2\pi r}{R_s}\frac{\partial u}{\partial r}=I\,e^{-r^2/(4Dt)} ,
\end{equation}
which tends to $I$ as $r\to0$.

(c) Every element of the ring lies at distance $a$ from the centre, and the elements together carry the current $I$. The potential rise at the centre is therefore
\begin{equation}
u_{ring}(t)=\frac{IR_s}{4\pi}E_1(x),\qquad x=\frac{a^2}{4Dt} .
\label{ring}
\end{equation}

\section*{Problem 4: Feed over a disc}

Find the potential rise at the centre of the uniformly fed disc for $t\le\tau$. Obtain its early and late forms, with a bound on the error of the late form.

\textbf{Solution.} Divide the disc into rings. A ring of radius $r$ and width $dr$ receives the fraction $2r\,dr/a^2$ of the current. Adding the ring results and substituting $y=r^2/(4Dt)$ gives
\begin{equation}
u(0,t)=\frac{IR_s}{4\pi}F(x),\qquad F(x)=\frac1x\int_0^xE_1(y)\,dy .
\end{equation}
Integration by parts, with $dE_1/dy=-e^{-y}/y$ and $yE_1(y)\to0$ as $y\to0$, yields
\begin{equation}
F(x)=E_1(x)+\frac{1-e^{-x}}{x} .
\label{disc}
\end{equation}
The second term is the difference between feeding the whole disc and feeding its rim.

\emph{Early form.} For $x\to\infty$, $E_1(x)<e^{-x}/x$, so $F\to1/x$ and
\begin{equation}
u(0,t)\to\frac{It}{\pi a^2C_{ox}} .
\end{equation}
This is the charging of the oxide capacitor under the disc without lateral loss.

\emph{Late form.} With Euler's constant $\gamma$,
\begin{equation}
E_1(y)=-\gamma-\ln y+\int_0^y\frac{1-e^{-s}}{s}\,ds .
\end{equation}
For $s>0$ the last integrand lies between 0 and 1, so the last integral lies between 0 and $y$. Averaging over $0<y<x$ gives
\begin{equation}
F(x)=L(x)+\eta,\qquad L(x)=\ln\frac1x+1-\gamma,\qquad 0<\eta<\frac x2 .
\label{late}
\end{equation}
For $x\ll1$ the potential rise is therefore logarithmic in time:
\begin{equation}
u(0,t)\simeq\frac{IR_s}{4\pi}\left[\ln\frac{4Dt}{a^2}+1-\gamma\right].
\end{equation}
In this regime each doubling of the elapsed time adds the same voltage, $(IR_s/4\pi)\ln2$.

\section*{Problem 5: Where and when the oxide voltage peaks}

Show that the greatest oxide voltage occurs at the centre of the disc at $t=\tau$.

\textbf{Solution.} \emph{Place.} The contribution of charge of a given age to $u$ at an observation point is proportional to the integral of $g$ over the disc, with distance measured from that point. Compare the fed disc with a disc of equal area centred on the observation point. Where the two do not overlap, the fed disc has points farther than $a$ from the observer, and the centred disc has an equal area of points nearer than $a$. Since $g$ decreases with distance, the integral is greatest when the discs coincide. This holds for every age, and hence for the sum over all ages.

\emph{Time.} Set $b=a^2/(4D)$, so that $x=b/t$. During the feed,
\begin{equation}
\frac{d}{dt}F\!\left(\frac bt\right)=\frac{1-e^{-b/t}}{b}>0 .
\label{rate}
\end{equation}
After the feed stops, superposition gives
\begin{equation}
u(0,t)=\frac{IR_s}{4\pi}\left[F\!\left(\frac bt\right)-F\!\left(\frac b{t-\tau}\right)\right],\qquad t>\tau .
\end{equation}
Its rate of change is proportional to $e^{-b/(t-\tau)}-e^{-b/t}$. This is negative because $b/(t-\tau)>b/t$. The central voltage therefore rises until $t=\tau$ and falls afterwards.

\section*{Problem 6: The rupture condition}

The model oxide ruptures as soon as its field reaches $E_c$. Take $E_ct_{ox}>V_0$. The feed can be sustained only while the surface potential does not exceed that of the substrate contact. Find the smallest current that causes rupture within the time $\tau$, and the time to rupture at a larger current.

\textbf{Solution.} The condition on the feed is $u\le\psi_0$, which with $V_{ox}=V_0+u$ implies $V_{ox}\le V_G$. Rupture within this model therefore requires
\begin{equation}
V_G\ge E_ct_{ox} .
\label{necessary}
\end{equation}
When this holds, the oxide ruptures within the feed time if
\begin{equation}
V_0+\frac{IR_s}{4\pi}\left[E_1(x_\tau)+\frac{1-e^{-x_\tau}}{x_\tau}\right]\ge E_ct_{ox},\qquad
x_\tau=\frac{a^2}{4D\tau} .
\label{rupture}
\end{equation}
The added voltage needed is $u_c=E_ct_{ox}-V_0$. Equality gives the threshold current
\begin{equation}
I_c=\frac{4\pi u_c}{R_sF(x_\tau)} .
\label{current}
\end{equation}
For $I>I_c$ the time to rupture $t_r$ follows from $F(b/t_r)=4\pi u_c/(IR_s)$. The root is unique because $F(b/t)$ increases with time. If $b/t_r\ll1$, the late form gives
\begin{equation}
t_r\simeq\frac{a^2}{4D}\exp\!\left(\frac{4\pi u_c}{IR_s}-1+\gamma\right).
\label{time}
\end{equation}
The time to rupture in this regime depends exponentially on $1/I$.

\section*{Problem 7: A capacitor on lightly doped epitaxial silicon}

A capacitor has $t_{ox}=$ 50 nm, $N=$ 10¹⁵ cm$^{-3}$ and $V_G=$ 50 V. The static relative permittivity of silicon is 11.7 (300 K, compiled value, Ioffe Institute). The following model parameters are assumed: relative oxide permittivity 3.9, rupture field 0.8 V/nm, sheet resistance 5000 $\Omega$ per square, disc radius 1000 nm, feed current 20 mA and feed time 100 ps. Decide whether the oxide ruptures, and find $t_r$ and $I_c$.

\textbf{Solution.} \emph{Initial state.} The oxide capacitance is 6.91 × 10⁻⁸ F cm$^{-2}$. The static formula gives $V_0=$ 1.83 V and $\psi_0=$ 48.2 V, so most of the gate bias initially lies across the silicon. The bound on the dropped correction for a uniform sheet is $V_0/\psi_0=$ 0.0380.

\emph{Necessary condition.} The rupture voltage is $E_ct_{ox}=$ 40.0 V. It is below $V_G$, so rupture is possible. The holes must add $u_c=$ 38.2 V.

\emph{Spreading.} The diffusion coefficient is $D=$ 2900 cm$^2$/s, the time scale is $a^2/(4D)=$ 0.863 ps, and the voltage scale is $IR_s/(4\pi)=$ 7.96 V. The central rise, with its late logarithmic form beside it, is:

\begin{center}
\begin{tabular}{ccc}
$t$ (ps) & $u(0,t)$ (V) & late form (V)\\
\hline
1.00 & 7.54 & 4.53\\
10.0 & 23.2 & 22.9\\
100 & 41.2 & 41.2
\end{tabular}
\end{center}

\emph{Decision.} If the oxide remained intact until the end of the feed, its central voltage would reach $V_0+u(0,\tau)=$ 43.0 V. This exceeds the rupture voltage but stays below $V_G$, so the feed condition is met throughout. The model oxide therefore ruptures during the feed.

\emph{Time and threshold.} Solving $F(b/t_r)=4\pi u_c/(IR_s)$ gives $t_r=$ 68.1 ps, and the logarithmic formula gives 68.5 ps. The threshold current for this feed time is $I_c=$ 18.5 mA.

\emph{Effect of the feed profile.} If the same current entered along the rim alone, the central oxide voltage at $t=\tau$ would be $V_0+u_{ring}(\tau)=$ 35.1 V. This is below the rupture voltage. For these parameters, the centre reaches the rupture field when the whole disc is fed, but not when the current is confined to the rim.